# Metal Electron Mass and the Richardson Constant of a Schottky Contact

**Q:** In a Schottky contact under reverse bias the electrons come out of the metal. The Richardson constant is proportional to an electron mass. If I could replace the metal by one with electrons five times heavier, and so with many more states, why would the constant not be five times larger?

**A:** We have to count which metal electrons can leave. Take a flat interface with normal $z$, pointing from metal to semiconductor. Measure energy $E$ from the metal's Fermi level. The metal has a parabolic band of mass $m_m$ whose bottom lies at $-E_F$; the semiconductor has mass $m_s$ and its band edge at the interface lies at the barrier height $\phi$:

$$E=-E_F+\frac{\hbar^2(k_t^2+k_z^2)}{2m_m},\qquad E=\phi+\frac{\hbar^2(k_t^2+q_z^2)}{2m_s}.$$

Here $k_t$ is the magnitude of the wave vector along the interface, and $k_z$, $q_z$ are the normal components on the two sides. A flat interface looks the same at every lateral position, so it exerts no lateral force, and $k_t$ is conserved. So is $E$. The normal component is not conserved.

With $e>0$ and a factor 2 for spin, the magnitude of the current density from metal to semiconductor is

$$J=2e\int\frac{d^2k_t}{(2\pi)^2}\int\frac{dk_z}{2\pi}\,v_z f(E),$$

restricted to electrons that get across. For now, each electron that has a state to go to is transmitted. At fixed $k_t$ the velocity is $v_z=\hbar^{-1}\,\partial E/\partial k_z$, hence

$$v_z\frac{dk_z}{2\pi}=\frac{dE}{2\pi\hbar}=\frac{dE}{h}.$$

A heavier electron has more states per unit energy in the normal direction, but moves more slowly by the same factor. The normal mass cancels, leaving

$$J=\frac{2e}{h}\int dE\,f(E)\int_{\rm allowed}\frac{d^2k_t}{(2\pi)^2}.$$

A mass can now enter only through the number of allowed transverse states.

**Q:** But the metal has more of those too, if its electrons are heavy.

**A:** It does, and most of them lead nowhere. Write $\varepsilon=E-\phi$ for the energy above the semiconductor band edge and $W=E_F+\phi$ for the height of that edge above the metal band bottom. A propagating wave needs a real normal wave vector. The conditions $k_z^2\ge0$ and $q_z^2\ge0$ give two discs in the transverse plane:

$$k_t^2\le\frac{2m_m(W+\varepsilon)}{\hbar^2}\ \text{(metal)},\qquad k_t^2\le\frac{2m_s\varepsilon}{\hbar^2}\ \text{(semiconductor)}.$$

A transmitted electron must lie in both. If $m_m\ge m_s$, the semiconductor disc fits inside the metal disc at every $\varepsilon>0$, because $W>0$. Enlarging the metal disc then adds nothing to the overlap. The number of allowed transverse states per unit area is the semiconductor disc's area divided by $(2\pi)^2$:

$$\frac{1}{(2\pi)^2}\,\pi\,\frac{2m_s\varepsilon}{\hbar^2}=\frac{m_s\varepsilon}{2\pi\hbar^2}.$$

For $\phi\gg k_BT$ the Fermi function above the barrier is $f\simeq e^{-(\phi+\varepsilon)/k_BT}$. Using $\int_0^\infty\varepsilon e^{-\varepsilon/k_BT}d\varepsilon=(k_BT)^2$ and $\hbar=h/2\pi$,

$$J=\frac{2e}{h}\,\frac{m_s}{2\pi\hbar^2}(k_BT)^2e^{-\phi/k_BT}=A^*T^2e^{-\phi/k_BT},\qquad A^*=\frac{4\pi e m_sk_B^2}{h^3}.$$

The metal mass is absent. The metal supplies the occupation $f$, fixed by its Fermi level and temperature; the semiconductor fixes how many transverse states can carry the current away.

For the free-electron mass $m_0$ the constant is $120.2\ \mathrm{A\,cm^{-2}K^{-2}}$. For $m_s=0.20\,m_0$, roughly the value in GaN, it is $0.20\times120.2=24.0\ \mathrm{A\,cm^{-2}K^{-2}}$. Emission into vacuum is the case $m_s=m_0$, with $\phi$ the work function: there too the receiving side sets the mass.

**Q:** I can derive a different answer. An electron needs enough normal kinetic energy to climb the barrier. If I integrate over all metal electrons that have it, I get the metal mass.

**A:** Let us do that integral. Put $E_z=\hbar^2k_z^2/2m_m$ and $E_t=\hbar^2k_t^2/2m_m$, so that $E=E_z+E_t-E_F$. Your condition is $E_z>W$. Since $d^2k_t/(2\pi)^2=m_m\,dE_t/(2\pi\hbar^2)$,

$$J_{\rm naive}=\frac{2e}{h}\frac{m_m}{2\pi\hbar^2}\int_W^\infty dE_z\int_0^\infty dE_t\,e^{-(E_z+E_t-E_F)/k_BT}.$$

Each integral gives a factor $k_BT$, and the exponent at the lower limits is $-(W-E_F)/k_BT=-\phi/k_BT$. So you do obtain the Richardson form with $m_m$ in place of $m_s$. The integration is right; the condition is wrong. Equate the total energies on the two sides and solve for the normal kinetic energy in the semiconductor:

$$\frac{\hbar^2q_z^2}{2m_s}=E_z-W-\frac{\hbar^2k_t^2}{2}\left(\frac1{m_s}-\frac1{m_m}\right).$$

This must be positive. The same $k_t$ costs more kinetic energy in the lighter material, and the difference is taken from the normal motion. For $m_m>m_s$ an electron may have $E_z>W$ and still be totally reflected. The true condition is then stricter than yours, so the emitted electrons are a subset of those you counted. The ratio of the two currents is $m_s/m_m$.

It is refraction with a critical angle. If $\theta$ is the angle to the normal inside the metal, $\sin\theta$ is $k_t$ divided by the total metal wave vector, and the edge of the semiconductor disc gives

$$\sin^2\theta_c=\frac{m_s\,\varepsilon}{m_m(W+\varepsilon)}.$$

The metal's disc area grows as $m_m$, while the accepted fraction $\sin^2\theta_c$ of that disc falls as $1/m_m$. The product does not change.

**Q:** How narrow is the escape cone in practice?

**A:** Take $\phi=0.90$ eV and $T=300$ K, with a model metal of $E_F=8.0$ eV, held fixed as its mass is varied. Then $W=8.90$ eV and $k_BT=25.9$ meV. The emitted flux is weighted by $\varepsilon e^{-\varepsilon/k_BT}$, so its mean energy above the edge is $2k_BT=51.7$ meV. At that energy the semiconductor disc has radius $0.521\ \mathrm{nm^{-1}}$. The metal disc has radius $15.3\ \mathrm{nm^{-1}}$ for $m_m=m_0$ and $34.3\ \mathrm{nm^{-1}}$ for $m_m=5m_0$. The critical angles are $1.95^\circ$ and $0.87^\circ$.

One can also sum $ev_zf$ directly over a grid of metal wave vectors, keeping the electrons that satisfy one condition or the other. Dividing the sum by $T^2e^{-\phi/k_BT}$ gives these constants, in $\mathrm{A\,cm^{-2}K^{-2}}$:

| $m_m/m_0$ | true condition | $E_z>W$ |
|---|---|---|
| 0.5 | 24.0 | 60.1 |
| 1 | 24.0 | 120.2 |
| 2 | 24.0 | 240.3 |
| 5 | 24.0 | 600.9 |

**Q:** Could a very light metal mass reduce the current?

**A:** Yes, once the metal disc becomes the smaller one. For $m_m<m_s$ the two discs have equal area when $m_m(W+\varepsilon)=m_s\varepsilon$, that is, at

$$\varepsilon_c=\frac{m_mW}{m_s-m_m}.$$

Above $\varepsilon_c$ the metal limits the flux. The overlap area is proportional to $m_s\varepsilon$ below $\varepsilon_c$, and above it to

$$m_m(W+\varepsilon)=m_s\varepsilon-(m_s-m_m)(\varepsilon-\varepsilon_c).$$

The subtracted term, weighted by $e^{-\varepsilon/k_BT}$ and integrated from $\varepsilon_c$, gives $(m_s-m_m)(k_BT)^2e^{-\varepsilon_c/k_BT}$. Dividing by the ideal integral $m_s(k_BT)^2$,

$$\frac{J}{J_{\rm ideal}}=1-\left(1-\frac{m_m}{m_s}\right)e^{-\varepsilon_c/k_BT}.$$

When $\varepsilon_c\ll k_BT$, expanding the exponential gives $J/J_{\rm ideal}\simeq(m_m/m_s)(1+W/k_BT)$ to leading order in $m_m/m_s$. In that regime a heavier emitter mass does raise the current, until its disc covers the thermally occupied part of the semiconductor disc.

A metal is far from there because $W$ is so much larger than $k_BT$. With $W=8.90$ eV, a loss of 1% requires $m_m\approx0.0026\,m_0$. If the two masses differ by no more than a factor of about three, the effect needs a shallow emitter, such as a second, non-degenerate semiconductor whose band edge lies within several $k_BT$ of that of the first (a 1% loss needs $W<3.9\,k_BT$ for $m_m=m_s/2$ and $W<8.4\,k_BT$ for $m_m=m_s/3$). For $W=2k_BT$ and $m_m=m_s/2$ one has $\varepsilon_c=2k_BT$, and the factor is $1-\tfrac12e^{-2}=0.932$.

I kept $E_F$ fixed. If the electron density $n$ is fixed instead, so is the Fermi wave vector $k_F=(3\pi^2n)^{1/3}$ of this isotropic band, and the metal disc has $k_t^2\le k_F^2+2m_m(\phi+\varepsilon)/\hbar^2$. It still covers the semiconductor disc whenever $k_F^2\ge2m_s\varepsilon/\hbar^2$.

**Q:** Is there a way to see the result without following the metal electrons at all?

**A:** Use equilibrium. At zero bias the current from semiconductor to metal cancels the one you asked about, so we may calculate that one. Let the semiconductor have principal masses $m_x,m_y$ along the interface and $m_z$ along the normal. The normal integral is again free of its mass:

$$\int_{v_z>0}\frac{dq_z}{2\pi}v_z e^{-\hbar^2q_z^2/2m_zk_BT}=\frac1h\int_0^\infty dE_n\,e^{-E_n/k_BT}=\frac{k_BT}{h}.$$

Each lateral integral is a Gaussian, $\int dk_x\,e^{-\hbar^2k_x^2/2m_xk_BT}=\sqrt{2\pi m_xk_BT}/\hbar$. Therefore

$$J=2e\,e^{-\phi/k_BT}\,\frac{k_BT}{h}\,\frac{1}{(2\pi)^2}\,\frac{2\pi k_BT\sqrt{m_xm_y}}{\hbar^2}=\frac{4\pi e\sqrt{m_xm_y}\,k_B^2}{h^3}T^2e^{-\phi/k_BT}.$$

With equal lateral masses this is the earlier formula. It also shows which semiconductor mass counts when a principal axis is normal to the interface: the one along the interface. For a tilted mass ellipsoid the normal and lateral motions are coupled, and this simple rule no longer holds. For masses $0.2$, $0.4$ and $0.9\,m_0$ along $x$, $y$ and $z$, numerical integration gives $34.0\ \mathrm{A\,cm^{-2}K^{-2}}$, which is $120.2\sqrt{0.2\times0.4}$. The $0.9$ leaves no trace.

**Q:** So the metal mass has no effect on anything I measure?

**A:** That would go too far. So far each electron with a state to go to was transmitted. At a sharp step part of the wave is reflected, and the reflection depends on both masses. Let the incident amplitude be 1, the reflected one $r$ and the transmitted one $t$. Continuity of the envelope function, and of its normal derivative divided by the mass, which conserves current, gives

$$1+r=t,\qquad v_m(1-r)=v_st,$$

where $v_m=\hbar k_z/m_m$ and $v_s=\hbar q_z/m_s$. Eliminating $t$,

$$r=\frac{v_m-v_s}{v_m+v_s},\qquad D=1-r^2=\frac{4v_mv_s}{(v_m+v_s)^2}\le1.$$

In this model the prefactor at a given temperature is then $A^{**}=A^*\langle D\rangle$. To find the average, split $\varepsilon$ into the semiconductor's normal and transverse kinetic energies $E_n$ and $E_t^s$. At fixed $k_t$, $dE=dE_n$, while $d^2k_t$ is proportional to $dE_t^s$, so

$$\langle D\rangle=\frac1{(k_BT)^2}\int_0^\infty\!dE_n\int_0^\infty\!dE_t^s\;D\,e^{-(E_n+E_t^s)/k_BT}.$$

Numerical integration for our contact, with $E_F$ still fixed, gives:

| $m_m/m_0$ | $\langle D\rangle$ | $A^{**}$ ($\mathrm{A\,cm^{-2}K^{-2}}$) |
|---|---|---|
| 0.5 | 0.25 | 6.1 |
| 1 | 0.33 | 8.0 |
| 2 | 0.43 | 10.3 |
| 5 | 0.58 | 13.9 |
| 70 | 0.91 | 21.9 |
| 1000 | 0.73 | 17.5 |

**Q:** Then the heavier metal does raise the prefactor!

**A:** In this sharp-step model it does: by a factor 1.7 between $m_0$ and $5m_0$ at fixed $E_F$ (2.3 if the electron density is fixed instead), not by 5. The reason is velocity matching, not the supply of metal states. An electron high above the metal's band bottom is fast, with $v_m\simeq\sqrt{2W/m_m}$, and it enters a region where it is slow, with $v_s=\sqrt{2E_n/m_s}$. A larger $m_m$ slows it beforehand and reduces the reflection. The velocities match at $m_m\simeq m_sW/E_n$; for $E_n=k_BT$ this is about $70\,m_0$. Beyond it an electron of that energy is slower in the metal, and its transmission falls again. The thermal average $\langle D\rangle$ peaks somewhat later, near $110\,m_0$, and is lower again in the last row. The last two masses are formal, chosen to show the turning point.

Since $D\le1$, over-barrier emission cannot exceed $A^*$. The precise statement is therefore that the metal mass does not raise the ceiling, although it can change how closely the current approaches it.

**Q:** My interfaces are not flat on the atomic scale. If roughness destroys conservation of $k_t$, can the extra metal electrons get in after all?

**A:** They can get in, but the total stays under the same ceiling. At a given energy, let the metal have $N_m$ open transverse channels and the semiconductor $N_s$. Elastic scattering at the interface is described by a matrix $S$ between incoming and outgoing amplitudes, normalized to unit flux. Current conservation makes $S$ unitary, so each of its rows has unit norm. For an outgoing semiconductor channel $i$,

$$\sum_{j=1}^{N_m}|t_{ij}|^2+\sum_{l=1}^{N_s}|r'_{il}|^2=1,$$

where $t_{ij}$ comes from metal channel $j$ and $r'_{il}$ from semiconductor channel $l$. Dropping the second sum and adding over $i$ gives

$$\sum_{i,j}|t_{ij}|^2\le N_s.$$

For a wide interface $N_s$ per unit area is the disc count $m_s\varepsilon/2\pi\hbar^2$, so $A^*$ remains the ceiling without conservation of $k_t$.

A small lattice calculation shows how this works. Take a strip 60 sites wide, at an energy 0.3 above the semiconductor band bottom and 0.8 above the metal's, in units of the semiconductor hopping. The interface column gets random site energies between $-2$ and $2$. A metal twice as heavy as the semiconductor has 26 open channels, one four times as heavy has 42; the semiconductor has 10 in both cases. The largest total transmission among 30 random interfaces is 7.5 for the first metal and 7.3 for the second, although on average 44% and 67% of the transmitted flux changes its transverse mode. With a clean interface the totals are 9.8 and 8.8. Sixteen more metal channels do not lift the limit of 10.

**Q:** What does all this mean for a real GaN diode?

**A:** The rough values I used, $m_s=0.20\,m_0$ and $\phi=0.9$ eV, are in the range of a high-work-function metal on n-type GaN. The single parabolic metal band is a model; a transition metal has several bands. A real metal can also lack propagating states at small $k_t$ at the barrier energy, as gold and copper do along [111]. The metal then fails to cover the semiconductor disc, and the $k_t$-conserving current falls below the ideal value; $A^*$ remains a ceiling. The ideal current density is

$$J=24.0\times300^2\times7.6\times10^{-16}\approx1.6\times10^{-9}\ \mathrm{A\,cm^{-2}},$$

and at 500 K, with the same barrier, $5\times10^{-3}\ \mathrm{A\,cm^{-2}}$. Band details matter little: a lateral mass of $0.22\,m_0$ would give $A^*=26.4\ \mathrm{A\,cm^{-2}K^{-2}}$, and a non-parabolicity of 0.2 eV$^{-1}$ adds 1%.

The field matters more. For a doping $N=10^{16}\ \mathrm{cm^{-3}}$, relative permittivity 9.5 and built-in voltage $V=0.76$ V, the depletion field at the contact is $F=\sqrt{2eNV/\epsilon}=0.054$ MV/cm, with $\epsilon$ the permittivity. The image force lowers the barrier by $\sqrt{eF/4\pi\epsilon}$ in volts, here 29 meV in energy, which multiplies the current by $e^{28.6/25.9}\approx3$. Separately, solving the wave equation for a sharp step followed by this uniform field, without the image force and with $m_m=m_0$, gives $0.59$ of the ideal current, against $0.33$ from the step alone. The two effects are not independent, so these factors should not simply be multiplied: much of the rise from $0.33$ to $0.59$ is tunnelling through the sharp tip of the triangle, and the image force removes that tip. Solving the wave equation with both included gives 1.2 times the ideal current, or 2.0 times if the image force is given a high-frequency relative permittivity of about 5.4 instead of the static 9.5. These values cut the divergent image potential off at the metal band bottom, and they depend somewhat on that choice. Even at zero bias, then, the ideal formula can be off by a factor of about two in this model.

The assumption that real contacts readily break is that of one uniform, temperature-independent barrier. A barrier error of $k_BT\ln10\approx60$ meV at 300 K looks like a factor of ten in $A^*$. If $\phi=\phi_0-bT$, then

$$e^{-\phi/k_BT}=e^{b/k_B}\,e^{-\phi_0/k_BT},$$

and a plot of $\ln(J/T^2)$ against $1/T$ returns $A^{**}e^{b/k_B}$, provided $A^{**}$ does not itself vary with temperature. In the sharp-step model with $m_m=m_0$ it does, because $\langle D\rangle$ rises with $T$; for a fit near room temperature this raises the intercept by a further factor of about 1.5 over the room-temperature $A^{**}$. An unexpected Richardson constant is therefore no measurement of the metal's mass.

**Q:** And at high reverse voltage?

**A:** There the thermionic description fails. At 600 V the same doping gives 1.5 MV/cm, half of a rough breakdown field of 3 MV/cm. The triangular barrier is now so thin that the step-and-field calculation gives about $4\times10^8$ times the ideal thermionic current; including the image force raises this by a further factor of about 2 with the static permittivity, or 3.4 with the high-frequency one, for the same cutoff of the image potential; these factors, too, depend on the cutoff. This does not contradict the ceiling, which was derived for electrons above the barrier top; the added current tunnels at energies below it. For this tunnelling current you need to know the barrier shape, the field and the tunnelling mass: in a simple triangular-barrier estimate, raising the mass from $0.20$ to $0.22\,m_0$ roughly halves the current. $A^*$ is the wrong quantity to fit.
